**Semicore d levels and p-d repulsion at the valence top**

The program tests why a semilocal d eigenvalue lies too high, and how a raised d level moves the valence top at Γ in zincblende. The two-level rise is $R(\Delta-\delta)-R(\Delta)$ with $R(\Delta)=\tfrac12[\sqrt{\Delta^2+4V^2}-\Delta]$, where $\Delta$ is the bare p-d separation, $V$ the coupling and $\delta$ the upward d shift. For a free Bi atom in PBE, it asserts that integrated eigenvalues reproduce total-energy differences, that the levels fall as charge is removed, and that the 5d error exceeds the 6p error. The output gives errors of 6.10 eV for 5d and 3.37 eV for 6p, relative to PBE removal energies. A ten-orbital Hamiltonian built from the bond geometry is then diagonalized and compared with the formulas for the coupling, the levels, the d weight and the rise. The program also asserts that the conduction level stays fixed and that the gap shrinks by the valence rise. With round model parameters, a d shift of 2.72 eV raises the valence top by 0.125 eV. These parameters are not fitted to GaN or InN, and the Bi atom illustrates the mechanism without supplying their d errors.

## Numerical check

```python
"""
Result under test:
1. A semilocal eigenvalue of a full d shell lies above minus its removal
   energy, because the energy is convex in the shell occupation.
2. In a zincblende crystal at Gamma, raising the bare cation d level by
   delta raises the valence top by R(D-delta)-R(D), where
   R(D) = (sqrt(D^2+4V^2)-D)/2, D = e_p-e_d, V = p-d coupling.
   The s-like conduction level stays fixed.
Symbols: x = charge removed from a shell, eps = shell eigenvalue,
I = removal energy, w_d = d weight of the valence top.
Energies are in hartree. The Bi atom shows the mechanism of part 1;
part 2 uses round model parameters.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]

# ---------- free Bi atom: eigenvalues against removal energies ----------
mol = gto.M(atom="Bi 0 0 0", basis="def2-tzvp", ecp="def2-tzvp",
            spin=3, verbose=0)
assert mol.nelec == (13, 10)
# Energy order in each spin channel: 5s, 5p, 5d, 6s, 6p.
SHELLS = {"d": (1, slice(4, 9), 5), "p": (0, slice(10, 13), 3)}
overlap = mol.intor("int1e_ovlp")
ao_shell = [label[2] for label in mol.ao_labels(fmt=False)]


def run_atom(method, shell=None, x=0.0, dm0=None):
    """SCF with charge x removed evenly from one complete spin shell."""
    if method == "pbe":
        mf = dft.UKS(mol)
        mf.xc = "pbe"
        mf.grids.level = 2
    else:
        mf = scf.UHF(mol)
    mf.conv_tol = 1e-9
    mf.max_cycle = 100

    def occupations(mo_energy=None, mo_coeff=None):
        energies = mf.mo_energy if mo_energy is None else mo_energy
        occ = np.zeros((2, len(energies[0])))
        for spin, count in enumerate(mol.nelec):
            order = np.argsort(energies[spin])
            occ[spin, order[:count]] = 1.0
            if shell is not None and SHELLS[shell][0] == spin:
                _, group, size = SHELLS[shell]
                occ[spin, order[group]] -= x / size
        return occ

    mf.get_occ = occupations
    energy = mf.kernel(dm0=dm0)
    assert mf.converged
    levels = {}
    for name, (spin, group, size) in SHELLS.items():
        order = np.argsort(mf.mo_energy[spin])[group]
        values = np.asarray(mf.mo_energy[spin])[order]
        coeff = np.asarray(mf.mo_coeff[spin])[:, order]
        populations = coeff * (overlap @ coeff)
        rows = [i for i, label in enumerate(ao_shell) if name in label]
        assert populations[rows].sum() / size > 0.99
        assert np.ptp(values) < 2e-3
        levels[name] = values.mean()
    return energy, levels, mf.make_rdm1()


e_full, eps_full, dm_full = run_atom("pbe")
_, eps_hf, _ = run_atom("hf", dm0=dm_full)
removal, error, eps_half, eps_hole = {}, {}, {}, {}
for name in ("d", "p"):
    _, half, dm_half = run_atom("pbe", name, 0.5, dm_full)
    e_hole, hole, _ = run_atom("pbe", name, 1.0, dm_half)
    eps_half[name], eps_hole[name] = half[name], hole[name]
    removal[name] = e_hole - e_full
    error[name] = eps_full[name] + removal[name]
    integral = -(eps_full[name] + 4 * half[name] + hole[name]) / 6
    # Simpson's rule has a small error from the curvature of eps(x).
    assert abs(integral - removal[name]) < 3e-3
    assert eps_full[name] > half[name] > hole[name]
    assert error[name] > 0

x_small = 0.05
e_small, eps_small, _ = run_atom("pbe", "d", x_small, dm_full)
spread_cost = (e_small - e_full) / x_small
janak_cost = -(eps_full["d"] + eps_small["d"]) / 2
assert abs(spread_cost - janak_cost) < 2e-4
assert spread_cost < removal["d"]
assert error["d"] > error["p"]
hf_difference = {s: eps_full[s] - eps_hf[s] for s in ("d", "p")}
assert hf_difference["d"] > hf_difference["p"] > 0

# ---------- zincblende Gamma Hamiltonian from bond geometry ----------
e_p, e_d, delta = 0.0, -0.60, 0.10
e_cation_s, e_anion_s = 0.05, -0.50
pd_sigma, pd_pi = 0.06, -0.03
ss_sigma, sp_sigma, sd_sigma = -0.06, 0.07, 0.04
bonds = np.array([[1, 1, 1], [1, -1, -1],
                  [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def symmetric_pair(i, j):
    matrix = np.zeros((3, 3))
    matrix[i, j] = matrix[j, i] = 1 / np.sqrt(2)
    return matrix


# Normalized traceless tensors represent yz, zx, xy and the two e orbitals.
d_tensors = [symmetric_pair(1, 2), symmetric_pair(2, 0),
             symmetric_pair(0, 1), np.diag([1, -1, 0]) / np.sqrt(2),
             np.diag([-1, -1, 2]) / np.sqrt(6)]


def gamma_hamiltonian(d_level):
    """Order: cation s, five cation d, anion s, three anion p."""
    h = np.diag([e_cation_s] + [d_level] * 5 + [e_anion_s] + [e_p] * 3)
    for n in bonds:
        transverse = np.eye(3) - np.outer(n, n)
        h[0, 6] += ss_sigma
        h[0, 7:] += sp_sigma * n
        for k, tensor in enumerate(d_tensors, start=1):
            axial = np.sqrt(1.5) * (n @ tensor @ n)
            h[k, 6] += sd_sigma * axial
            h[k, 7:] += pd_sigma * axial * n
            h[k, 7:] += pd_pi * np.sqrt(2) * (transverse @ tensor @ n)
    return np.triu(h) + np.triu(h, 1).T


def band_edges(d_level):
    """Valence top, its d weight, conduction level and all levels."""
    levels, vectors = np.linalg.eigh(gamma_hamiltonian(d_level))
    weights = vectors**2
    p_states = np.where(weights[7:].sum(axis=0) > 0.5)[0]
    assert len(p_states) == 3 and np.ptp(levels[p_states]) < 1e-10
    s_state = np.argmax(weights[0])
    top = levels[p_states].mean()
    d_weight = weights[1:6, p_states].sum() / 3
    assert levels[s_state] > top
    return top, d_weight, levels[s_state], levels


def repulsion(separation, coupling):
    return (np.sqrt(separation**2 + 4 * coupling**2) - separation) / 2


V = abs(4 * pd_sigma / 3 - 8 * pd_pi / (3 * np.sqrt(3)))
h_deep = gamma_hamiltonian(e_d)
assert np.allclose(np.linalg.svd(h_deep[1:6, 7:], compute_uv=False), V)
assert np.allclose(h_deep[4:6, 7:], 0, atol=1e-12)
assert np.allclose(h_deep[1:6, 6], 0, atol=1e-12)
assert np.allclose(h_deep[0, 7:], 0, atol=1e-12)

top_deep, w_deep, cond_deep, levels_deep = band_edges(e_d)
top_high, w_high, cond_high, levels_high = band_edges(e_d + delta)
D = e_p - e_d
push_deep, push_high = repulsion(D, V), repulsion(D - delta, V)
rise = top_high - top_deep
gap_deep, gap_high = cond_deep - top_deep, cond_high - top_high
assert abs(top_deep - e_p - push_deep) < 1e-11
assert abs(top_high - e_p - push_high) < 1e-11
assert np.sum(np.abs(levels_deep - e_d) < 1e-10) == 2
assert np.sum(np.abs(levels_deep - (e_d - push_deep)) < 1e-10) == 3
assert abs(cond_high - cond_deep) < 1e-11
assert abs(gap_high - gap_deep + rise) < 1e-11
assert rise > 0

step = 1e-4
slope = (band_edges(e_d + step)[0] - band_edges(e_d - step)[0]) / (2 * step)
w_formula = (1 - D / np.sqrt(D**2 + 4 * V**2)) / 2
assert abs(slope - w_deep) < 1e-7
assert abs(w_formula - w_deep) < 1e-11
weight_integral = quad(lambda u: band_edges(e_d + u)[1], 0, delta)[0]
assert abs(weight_integral - rise) < 1e-9


def two_level_rise(coupling):
    tops = [np.linalg.eigvalsh([[e_p, coupling], [coupling, level]])[-1]
            for level in (e_d, e_d + delta)]
    return tops[1] - tops[0]


weak_estimate = V**2 * delta / (D * (D - delta))
weak_ratio = two_level_rise(V / 10) / (weak_estimate / 100)
assert abs(weak_ratio - 1) < 0.01
assert abs(two_level_rise(0.0)) < 1e-14
scan = [(u, band_edges(e_d + u)[0] - top_deep) for u in (0.05, 0.10, 0.15)]
assert scan[1][1] > 2 * scan[0][1]
assert scan[2][1] - scan[1][1] > scan[1][1] - scan[0][1]

# ---------- numbers for the text ----------
print("Bi atom, PBE, def2-TZVP with effective core potential")
for name, title in (("d", "5d minority spin"), ("p", "6p majority spin")):
    print(f"{title}: eigenvalue, full shell = {eps_full[name]:.4f} hartree")
    print(f"{title}: eigenvalue, x=0.5 = {eps_half[name]:.4f} hartree")
    print(f"{title}: eigenvalue, x=1 = {eps_hole[name]:.4f} hartree")
    print(f"{title}: removal energy = {removal[name]:.4f} hartree")
    print(f"{title}: eigenvalue error = {error[name]:.4f} hartree"
          f" = {error[name] * EV:.2f} eV")
    print(f"{title}: Hartree-Fock eigenvalue = {eps_hf[name]:.4f} hartree")
    print(f"{title}: PBE minus HF level = {hf_difference[name]:.4f} hartree")
print(f"5d error minus 6p error = {error['d'] - error['p']:.4f} hartree"
      f" = {(error['d'] - error['p']) * EV:.2f} eV")
print(f"Small 5d hole, x = {x_small:.2f} electron")
print(f"Cost per electron, small hole = {spread_cost:.5f} hartree")
print(f"Same cost from eigenvalues = {janak_cost:.5f} hartree")
print("Gamma model, round parameters")
print(f"Bare p level = {e_p:.2f} hartree")
print(f"Bare d level, deep = {e_d:.2f} hartree")
print(f"Upward d shift = {delta:.2f} hartree = {delta * EV:.2f} eV")
print(f"Cation s, anion s levels = {e_cation_s:.2f}, {e_anion_s:.2f} hartree")
print(f"pd sigma, pd pi couplings = {pd_sigma:.2f}, {pd_pi:.2f} hartree")
print(f"ss, sp, sd sigma couplings = {ss_sigma:.2f}, {sp_sigma:.2f},"
      f" {sd_sigma:.2f} hartree")
print(f"Gamma p-d coupling V = {V:.5f} hartree")
print(f"Valence top, deep d = {top_deep:.5f} hartree")
print(f"Valence top, raised d = {top_high:.5f} hartree")
print(f"d weight of valence top, deep d = {w_deep:.4f} (no unit)")
print(f"d weight of valence top, raised d = {w_high:.4f} (no unit)")
print(f"Valence-top rise = {rise:.5f} hartree = {rise * EV:.3f} eV")
print(f"Rise divided by d shift = {rise / delta:.4f} (no unit)")
print(f"Integral of d weight = {weight_integral:.5f} hartree")
print(f"Weak-coupling estimate of rise = {weak_estimate:.5f} hartree")
print(f"Exact/estimated rise at V/10 = {weak_ratio:.5f} (no unit)")
print(f"Conduction level, deep d = {cond_deep:.5f} hartree")
print(f"Conduction level, raised d = {cond_high:.5f} hartree")
print(f"Gap, deep d = {gap_deep:.5f} hartree = {gap_deep * EV:.3f} eV")
print(f"Gap, raised d = {gap_high:.5f} hartree = {gap_high * EV:.3f} eV")
for shift, change in scan:
    print(f"Scan: d shift {shift:.2f} hartree, top rise {change:.5f} hartree")
print("OK")
```

It prints:

```
Bi atom, PBE, def2-TZVP with effective core potential
5d minority spin: eigenvalue, full shell = -0.9761 hartree
5d minority spin: eigenvalue, x=0.5 = -1.1975 hartree
5d minority spin: eigenvalue, x=1 = -1.4349 hartree
5d minority spin: removal energy = 1.2002 hartree
5d minority spin: eigenvalue error = 0.2241 hartree = 6.10 eV
5d minority spin: Hartree-Fock eigenvalue = -1.3011 hartree
5d minority spin: PBE minus HF level = 0.3250 hartree
6p majority spin: eigenvalue, full shell = -0.1905 hartree
6p majority spin: eigenvalue, x=0.5 = -0.3132 hartree
6p majority spin: eigenvalue, x=1 = -0.4434 hartree
6p majority spin: removal energy = 0.3144 hartree
6p majority spin: eigenvalue error = 0.1240 hartree = 3.37 eV
6p majority spin: Hartree-Fock eigenvalue = -0.3189 hartree
6p majority spin: PBE minus HF level = 0.1284 hartree
5d error minus 6p error = 0.1001 hartree = 2.72 eV
Small 5d hole, x = 0.05 electron
Cost per electron, small hole = 0.98679 hartree
Same cost from eigenvalues = 0.98681 hartree
Gamma model, round parameters
Bare p level = 0.00 hartree
Bare d level, deep = -0.60 hartree
Upward d shift = 0.10 hartree = 2.72 eV
Cation s, anion s levels = 0.05, -0.50 hartree
pd sigma, pd pi couplings = 0.06, -0.03 hartree
ss, sp, sd sigma couplings = -0.06, 0.07, 0.04 hartree
Gamma p-d coupling V = 0.12619 hartree
Valence top, deep d = 0.02546 hartree
Valence top, raised d = 0.03004 hartree
d weight of valence top, deep d = 0.0391 (no unit)
d weight of valence top, raised d = 0.0536 (no unit)
Valence-top rise = 0.00458 hartree = 0.125 eV
Rise divided by d shift = 0.0458 (no unit)
Integral of d weight = 0.00458 hartree
Weak-coupling estimate of rise = 0.00531 hartree
Exact/estimated rise at V/10 = 0.99839 (no unit)
Conduction level, deep d = 0.14000 hartree
Conduction level, raised d = 0.14000 hartree
Gap, deep d = 0.11454 hartree = 3.117 eV
Gap, raised d = 0.10996 hartree = 2.992 eV
Scan: d shift 0.05 hartree, top rise 0.00211 hartree
Scan: d shift 0.10 hartree, top rise 0.00458 hartree
Scan: d shift 0.15 hartree, top rise 0.00751 hartree
OK
```
